# Linear Stark shift of interlayer excitons and its sign under field reversal: test program

```python
"""Linear Stark shift of an interlayer exciton in a type-II heterobilayer.

Result under test: shift = e F (<z_e> - <z_h>) = -p F, odd under field reversal,
plus a small even part from tunnelling between the layers and, in layers of
finite thickness, from polarization within each layer.
  F      field inside the bilayer, positive from lower to upper layer
  z_e,z_h  heights of electron and hole; d = distance of the layer centres
  p      dipole moment e(<z_h> - <z_e>); alpha = polarizability
Stable stacking: electron in the upper layer, hole in the lower layer.
Internal units: eV, nm, V. Fields are printed in MV/cm (1 V/nm = 10 MV/cm).
Parameters are round values in the rough regime of MoSe2/WSe2 between hBN.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import struve, y0

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # e^2/(4 pi eps0), eV nm
KINETIC = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # hbar^2/(2 m0), eV nm^2
SHEET = sc.e / sc.epsilon_0 * 1e9                       # e/eps0, V nm

d = 0.65               # distance of layer centres, nm
bilayer = 1.30         # dielectric thickness of the bilayer, nm
spacer = 20.0          # thickness of each spacer, nm
eps_b, eps_s = 7.0, 3.5  # out-of-plane dielectric constants
gate = 8.0             # lower minus upper gate voltage, V
gap = 1.50             # gap between upper conduction and lower valence band, eV
cb_offset, vb_offset = 0.35, 0.25   # eV
t_e = t_h = 0.010      # electron and hole tunnelling, eV
mu = 0.20              # reduced in-plane mass, m0
kappa, r0 = 4.5, 8.0   # surrounding dielectric constant; screening length, nm
radius = 16.0          # radial box, nm

# ---------- electrostatics of the gated stack ----------
def layer_potentials(v_diff, density=0.0):
    """Finite-difference Poisson solution; returns phi at upper, lower layer.
    density: excitons per nm^2 (holes in lower, electrons in upper layer)."""
    h = 0.025
    ns, nb, nc = round(spacer / h), round(bilayer / h), round(d / 2 / h)
    eps = np.r_[np.full(ns, eps_s), np.full(nb, eps_b), np.full(ns, eps_s)]
    low, up = ns + nb // 2 - nc, ns + nb // 2 + nc
    rhs = np.zeros(len(eps) - 1)
    rhs[low - 1] += density * SHEET * h
    rhs[up - 1] -= density * SHEET * h
    rhs[0] += eps[0] * v_diff / 2
    rhs[-1] -= eps[-1] * v_diff / 2
    band = np.zeros((3, len(rhs)))
    band[0, 1:] = -eps[1:-1]
    band[1] = eps[:-1] + eps[1:]
    band[2, :-1] = -eps[1:-1]
    phi = solve_banded((1, 1), band, rhs)
    return phi[up - 1], phi[low - 1]

def bilayer_field(v_diff, eps=eps_b):
    return v_diff / (eps * (2 * spacer / eps_s + bilayer / eps))

F = bilayer_field(gate)
F_s = F * eps_b / eps_s
phi_up, phi_low = layer_potentials(gate)
assert abs((phi_low - phi_up) / (F * d) - 1) < 1e-7

# ---------- in-plane relative motion ----------
def radial(step):
    n = round(radius / step)
    rho = (np.arange(n) + 0.5) * step
    k = KINETIC / mu / step**2
    off = -k * np.arange(1, n) * step / np.sqrt(rho[:-1] * rho[1:])
    return rho, np.full(n, 2 * k), off

def attraction(r):
    x = kappa * r / r0
    return -np.pi * COULOMB / (2 * r0) * (struve(0, x) - y0(x))

def bound_state(step, height):
    rho, diag, off = radial(step)
    pot = attraction(np.sqrt(rho**2 + height**2))
    w, v = eigh_tridiagonal(diag + pot, off, select='i', select_range=(0, 0))
    return -w[0], v[:, 0]

STEP = 0.1
B_inter, f_inter = bound_state(STEP, d)
B_intra, f_intra = bound_state(STEP, 0.0)
for height, value in ((d, B_inter), (0.0, B_intra)):
    # grid error of the binding energies stays below 1 meV
    assert abs(bound_state(STEP / 2, height)[0] - value) < 1e-3
S2 = float(f_inter @ f_intra)**2

# ---------- full exciton with both carriers free to change layer ----------
rho, diag, off = radial(STEP)
N = len(rho)
T = np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)
H_intra = T + np.diag(attraction(rho))
H_inter = T + np.diag(attraction(np.sqrt(rho**2 + d**2)))
CHANNELS = [(0, 1), (0, 0), (1, 1), (1, 0)]   # (electron, hole); 0 = upper layer
HEIGHT = (d / 2, -d / 2)
TYPE_II = ((0.0, cb_offset), (vb_offset, 0.0))  # electron, hole site energies
EXCHANGED = ((cb_offset, 0.0), (0.0, vb_offset))
SYMMETRIC = ((0.0, 0.0), (0.0, 0.0))

def exciton(phi, sites=TYPE_II):
    """Lowest energy and mean z_e - z_h for layer potentials phi=(upper, lower)."""
    H = np.zeros((4 * N, 4 * N))
    one = np.eye(N)
    for a, (i, j) in enumerate(CHANNELS):
        sa = slice(a * N, (a + 1) * N)
        level = gap + sites[0][i] + sites[1][j] - phi[i] + phi[j]
        H[sa, sa] = (H_intra if i == j else H_inter) + level * one
        for b, (k, l) in enumerate(CHANNELS):
            sb = slice(b * N, (b + 1) * N)
            if i == k and j != l:
                H[sa, sb] = t_h * one
            if i != k and j == l:
                H[sa, sb] = t_e * one
    w, v = eigh(H, subset_by_index=[0, 0])
    weight = (v[:, 0].reshape(4, N)**2).sum(axis=1)
    sep = sum(p * (HEIGHT[i] - HEIGHT[j]) for p, (i, j) in zip(weight, CHANNELS))
    return w[0], sep

def in_field(field, sites=TYPE_II):
    return exciton((-field * d / 2, field * d / 2), sites)

# energy distances to the two intralayer excitons
D_h = vb_offset - (B_intra - B_inter)
D_e = cb_offset - (B_intra - B_inter)
partners = ((t_h, D_h), (t_e, D_e))

def energy_formula(field):
    x = d * field
    return gap - B_inter + x - sum(t**2 * S2 / (D - x) for t, D in partners)

E0, sep0 = in_field(0.0)
E_plus = exciton((phi_up, phi_low))[0]
E_minus = exciton(layer_potentials(-gate))[0]
up, down = E_plus - E0, E_minus - E0
odd, even = (up - down) / 2, (up + down) / 2

# gate voltage to line shift: sign reversal and size
assert up > 0 > down
assert abs(odd / (d * F) - 1) < 0.01       # tunnelling reduces the dipole slightly
for field, energy in ((0.0, E0), (F, E_plus), (-F, E_minus)):
    bare = gap - B_inter + d * field
    correction = energy_formula(field) - bare
    # higher in-plane states and fourth order in tunnelling are left out
    assert abs((energy - bare) / correction - 1) < 0.04
even_formula = (energy_formula(F) + energy_formula(-F)) / 2 - energy_formula(0.0)
assert abs(even / even_formula - 1) < 0.06

# slope equals mean separation; reduction and curvature follow the formulas
s1, s2 = 1e-3, 1e-2
slope = (in_field(s1)[0] - in_field(-s1)[0]) / (2 * s1)
assert abs(slope / sep0 - 1) < 1e-6
reduction = sum(t**2 * S2 / D**2 for t, D in partners)
assert abs((1 - slope / d) / reduction - 1) < 0.05
alpha = 2 * d**2 * sum(t**2 * S2 / D**3 for t, D in partners)
curvature = (in_field(s2)[0] + in_field(-s2)[0] - 2 * E0) / s2**2
assert abs(-curvature / alpha - 1) < 0.06

# exchanged layers reverse the slope; a symmetric bilayer has no odd part
flip = in_field(F, EXCHANGED)[0] - in_field(0.0, EXCHANGED)[0]
assert flip < 0 and abs(flip / (-d * F) - 1) < 0.01
sym0 = in_field(0.0, SYMMETRIC)[0]
sym_plus = in_field(F, SYMMETRIC)[0] - sym0
sym_minus = in_field(-F, SYMMETRIC)[0] - sym0
assert abs(sym_plus - sym_minus) < 1e-9

# field at which the lowest exciton becomes intralayer
F_cross = min(D_h, D_e) / d
F_cross_num = brentq(lambda f: in_field(f)[1] - d / 2, 0.2, 0.5, xtol=1e-5)
assert abs(F_cross_num / F_cross - 1) < 0.02   # level repulsion by other channels

# ---------- finite layer thickness: centroid distance sets the slope ----------
m_z, width, inner_step = 0.5, 0.65, 0.5   # m0, nm, eV

def layer_level(charge, centre, field):
    """Carrier in a hard-wall layer whose inner half is raised by inner_step."""
    n = 400
    h = width / (n + 1)
    z = centre - width / 2 + h * np.arange(1, n + 1)
    pot = np.where(abs(z) < abs(centre), inner_step, 0.0) - charge * field * z
    k = KINETIC / m_z / h**2
    w, v = eigh_tridiagonal(2 * k + pot, np.full(n - 1, -k),
                            select='i', select_range=(0, 0))
    return w[0], float(v[:, 0]**2 @ z)

def pair_level(field):
    return layer_level(-1, d / 2, field)[0] + layer_level(1, -d / 2, field)[0]

centroid = layer_level(-1, d / 2, 0.0)[1] - layer_level(1, -d / 2, 0.0)[1]
thick_odd = (pair_level(F) - pair_level(-F)) / 2
thick_even = (pair_level(F) + pair_level(-F)) / 2 - pair_level(0.0)
assert abs(thick_odd / (F * centroid) - 1) < 1e-4
assert abs(thick_odd / (F * d) - 1) > 1e-3     # nominal distance would fail

# ---------- sizes of neglected effects ----------
density = 1e-3                             # nm^-2, equal to 1e11 cm^-2
pu, pl = layer_potentials(0.0, density)
plate = SHEET * density * d / eps_b
gate_factor = 1 - (d / eps_b) / (2 * spacer / eps_s + bilayer / eps_b)
assert abs((pl - pu) / (plate * gate_factor) - 1) < 1e-6

barrier, m_b = 1.0, 0.5                    # rough hole barrier, eV; mass, m0
k_b = np.sqrt(barrier * m_b / KINETIC)
wkb = 4 * k_b * barrier / (3 * F_s)
wkb_num = 2 * quad(lambda z: np.sqrt(max(barrier - F_s * z, 0) * m_b / KINETIC),
                   0, barrier / F_s)[0]
assert barrier / F_s < spacer and abs(wkb_num / wkb - 1) < 1e-5
attempt = np.pi * sc.hbar / (2 * m_z * sc.m_e * (width * 1e-9)**2)
escape_time = np.exp(wkb) / attempt
breakdown = 0.7                            # rough spacer breakdown field, V/nm
kT = sc.k * 300 / sc.e
thermal = np.exp(-(D_h - d * F) / kT)
delta_d = 0.02                             # illustrative change of d in a moire cell, nm
debye = 1e-21 / sc.c

def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())

show("Layer distance d", d, "nm", ".3f")
show("Bilayer thickness", bilayer, "nm", ".2f")
show("Spacer thickness, each", spacer, "nm", ".1f")
show("Dielectric constant, bilayer", eps_b, "", ".1f")
show("Dielectric constant, spacer", eps_s, "", ".1f")
show("Gate difference, lower minus upper", gate, "V", ".1f")
show("Interlayer band gap", gap, "eV", ".2f")
show("Conduction offset", cb_offset, "eV", ".2f")
show("Valence offset", vb_offset, "eV", ".2f")
show("Tunnelling, electron and hole each", t_e * 1e3, "meV", ".1f")
show("Reduced mass", mu, "m0", ".2f")
show("Surrounding dielectric constant", kappa, "", ".1f")
show("Screening length", r0, "nm", ".1f")
show("Field in bilayer", F * 10, "MV/cm")
show("Field in spacer", F_s * 10, "MV/cm")
show("Binding energy, interlayer", B_inter * 1e3, "meV", ".1f")
show("Binding energy, intralayer", B_intra * 1e3, "meV", ".1f")
show("Squared in-plane overlap S^2", S2)
show("Distance to exciton in upper layer", D_h * 1e3, "meV", ".1f")
show("Distance to exciton in lower layer", D_e * 1e3, "meV", ".1f")
show("Formula shift e d F", d * F * 1e3, "meV", ".2f")
show("Exciton energy, zero field", E0, "eV")
show("Exciton energy, +8 V", E_plus, "eV")
show("Exciton energy, -8 V", E_minus, "eV")
show("Full shift, +8 V", up * 1e3, "meV", ".2f")
show("Full shift, -8 V", down * 1e3, "meV", ".2f")
show("Odd part of shift", odd * 1e3, "meV", ".3f")
show("Even part of shift", even * 1e3, "meV", ".3f")
show("Dipole magnitude, full model", slope, "e nm")
show("Dipole magnitude, full model", slope * sc.e * 1e-9 / debye, "D", ".2f")
show("Dipole reduction, full model", (1 - slope / d) * 100, "%", ".3f")
show("Dipole reduction, formula", reduction * 100, "%", ".3f")
show("Polarizability, full model", -curvature, "e nm^2/V", ".5f")
show("Polarizability, formula", alpha, "e nm^2/V", ".5f")
show("Shift at +8 V, layers exchanged", flip * 1e3, "meV", ".2f")
show("Symmetric bilayer shift, +F", sym_plus * 1e3, "meV", ".3f")
show("Symmetric bilayer shift, -F", sym_minus * 1e3, "meV", ".3f")
show("Crossing field, formula", F_cross * 10, "MV/cm", ".3f")
show("Crossing field, full model", F_cross_num * 10, "MV/cm", ".3f")
show("Thick-layer test: centroid distance", centroid, "nm")
show("Thick-layer test: odd shift", thick_odd * 1e3, "meV", ".3f")
show("Thick-layer test: even shift", thick_even * 1e3, "meV", ".4f")
show("Exciton density assumed", density * 1e14, "cm^-2", ".1e")
show("Density blueshift with gates", (pl - pu) * 1e3, "meV", ".3f")
show("Rough spacer breakdown field", breakdown * 10, "MV/cm", ".0f")
show("Spacer field / breakdown field", F_s / breakdown, "", ".2f")
show("Rough hole barrier to spacer", barrier, "eV", ".1f")
show("Escape exponent (WKB)", wkb, "", ".1f")
show("Rough hole escape time", escape_time, "s", ".1e")
show("Boltzmann factor, upper-layer exciton, +8 V, 300 K", thermal, "", ".1e")
show("Illustrative moire change of d", delta_d, "nm", ".2f")
show("Resulting change of shift", delta_d * F * 1e3, "meV", ".2f")
for eps in (6.0, 8.0):
    show(f"Formula shift if bilayer constant is {eps:.0f}",
         d * bilayer_field(gate, eps) * 1e3, "meV", ".1f")
print("OK")
```

Output:

```
Layer distance d: 0.650 nm
Bilayer thickness: 1.30 nm
Spacer thickness, each: 20.0 nm
Dielectric constant, bilayer: 7.0
Dielectric constant, spacer: 3.5
Gate difference, lower minus upper: 8.0 V
Interlayer band gap: 1.50 eV
Conduction offset: 0.35 eV
Valence offset: 0.25 eV
Tunnelling, electron and hole each: 10.0 meV
Reduced mass: 0.20 m0
Surrounding dielectric constant: 4.5
Screening length: 8.0 nm
Field in bilayer: 0.9840 MV/cm
Field in spacer: 1.9680 MV/cm
Binding energy, interlayer: 98.4 meV
Binding energy, intralayer: 119.2 meV
Squared in-plane overlap S^2: 0.9796
Distance to exciton in upper layer: 229.2 meV
Distance to exciton in lower layer: 329.2 meV
Formula shift e d F: 63.96 meV
Exciton energy, zero field: 1.4008 eV
Exciton energy, +8 V: 1.4646 eV
Exciton energy, -8 V: 1.3370 eV
Full shift, +8 V: 63.72 meV
Full shift, -8 V: -63.82 meV
Odd part of shift: 63.771 meV
Even part of shift: -0.047 meV
Dipole magnitude, full model: 0.6482 e nm
Dipole magnitude, full model: 31.13 D
Dipole reduction, full model: 0.278 %
Dipole reduction, formula: 0.277 %
Polarizability, full model: 0.00916 e nm^2/V
Polarizability, formula: 0.00919 e nm^2/V
Shift at +8 V, layers exchanged: -63.82 meV
Symmetric bilayer shift, +F: -35.447 meV
Symmetric bilayer shift, -F: -35.447 meV
Crossing field, formula: 3.526 MV/cm
Crossing field, full model: 3.526 MV/cm
Thick-layer test: centroid distance: 0.6684 nm
Thick-layer test: odd shift: 65.776 meV
Thick-layer test: even shift: -0.0494 meV
Exciton density assumed: 1.0e+11 cm^-2
Density blueshift with gates: 1.667 meV
Rough spacer breakdown field: 7 MV/cm
Spacer field / breakdown field: 0.28
Rough hole barrier to spacer: 1.0 eV
Escape exponent (WKB): 24.5
Rough hole escape time: 5.3e-05 s
Boltzmann factor, upper-layer exciton, +8 V, 300 K: 1.7e-03
Illustrative moire change of d: 0.02 nm
Resulting change of shift: 1.97 meV
Formula shift if bilayer constant is 6: 74.4 meV
Formula shift if bilayer constant is 8: 56.1 meV
OK
```
